# Negative capacitance stabilized by a series dielectric and destabilized by domains: verification in Python

```python
"""
Ferroelectric film in series with a dielectric, electrodes at fixed voltage.
Result under test: the uniform state P=0 with negative film capacitance is
stable against uniform changes if |a| < N(0), but unstable against stripe
domains of wave number k if |a| > min_k [g k^2 + N(k)], where N(k) is the
depolarization kernel. Landau density: a P^2/2 + b P^4/4 + g |grad P|^2/2.

Reduced variables: lengths in nm, P in units of the spontaneous value P_s,
fields in P_s/eps0, energy densities in P_s^2/eps0. Then
  alpha = eps0*|a| = eps0*b*P_s^2   (pure number),
  gamma = eps0*g                    (nm^2),
and capacitances per area are relative permittivity / thickness (1/nm).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import cho_factor, cho_solve
from scipy.optimize import minimize, minimize_scalar, brentq

# ---------------- inputs (rough regime of hafnia-zirconia on alumina) -------
t_f, t_d = 10.0, 4.0                 # nm
eps_z, eps_x, eps_d = 20.0, 20.0, 9.0
P_s = 0.20                           # C/m^2
E_c = 1.5e8                          # V/m, intrinsic coercive field
wall_length = 0.5                    # nm, sqrt(g/|a|)
field_unit = P_s / sc.epsilon_0      # V/m
alpha = 1.5 * np.sqrt(3) * E_c / field_unit
gamma = alpha * wall_length**2
NZ, NX = 32, 20                      # depth cells, points per half period


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def kernel(k, ex=eps_x, td=t_d):
    """Closed-form depolarization kernel eps0*N(k), depth-uniform stripe."""
    k = max(k, 1e-6)
    film = np.sqrt(ex * eps_z) * k / np.tanh(k * t_f * np.sqrt(ex / eps_z))
    return 1 / (t_f * (film + eps_d * k / np.tanh(k * td)))


def poisson(k, nz=NZ, ex=eps_x):
    """Finite-element Poisson solution for P = p(z) cos(kx), V = 0.
    Returns depolarization matrix, potential per unit p, dielectric step."""
    h = t_f / nz
    nd = int(np.ceil(t_d / h))
    step = np.r_[np.full(nz, h), np.full(nd, t_d / nd)]
    ez = np.r_[np.full(nz, eps_z), np.full(nd, eps_d)]
    exx = np.r_[np.full(nz, ex), np.full(nd, eps_d)]
    d = ez / step + k**2 * exx * step / 3
    o = -ez / step + k**2 * exx * step / 6
    K = np.diag(d[:-1] + d[1:]) + np.diag(o[1:-1], 1) + np.diag(o[1:-1], -1)
    B = np.zeros((nz + nd + 1, nz))
    j = np.arange(nz)
    B[j + 1, j], B[j, j] = 1.0, -1.0
    B = B[1:-1]
    phi = np.linalg.solve(K, B)
    return B.T @ phi / h, phi, t_d / nd


def stiffness(k, gam, ex=eps_x):
    """Second variation without the local Landau term, depth resolved."""
    diff = np.diff(np.eye(NZ), axis=0) / (t_f / NZ)
    Q = poisson(k, ex=ex)[0] + gam * (k**2 * np.eye(NZ) + diff.T @ diff)
    return (Q + Q.T) / 2


def soft(k, gam, ex=eps_x):
    return np.linalg.eigvalsh(stiffness(k, gam, ex))[0]


def lowest(function):
    """Minimum of function(k) over k between 0.01 and 4 per nm."""
    r = minimize_scalar(lambda q: function(np.exp(q)), method="bounded",
                        bounds=(np.log(0.01), np.log(4)),
                        options={"xatol": 1e-5})
    return np.exp(r.x), r.fun


# ---------------- Landau input check ----------------------------------------
p_grid = np.linspace(0, 1, 20001)
E_turn = -np.min(-alpha * p_grid + alpha * p_grid**3) * field_unit
assert abs(E_turn / E_c - 1) < 1e-6

# ---------------- uniform state ---------------------------------------------
C_b, C_d = eps_z / t_f, eps_d / t_d
N0 = kernel(0)
C_f = C_b - 1 / (alpha * t_f)
C_series = 1 / (1 / C_d + 1 / C_f)
t_star = eps_d * t_f / (1 / alpha - eps_z)


def uniform_minimum(volt, td, start):
    """Minimize the full energy over polarization P and displacement D."""
    cd = eps_d / td

    def energy(y):
        P, D = y
        return (t_f * alpha * (-P**2 / 2 + P**4 / 4) + (D - P)**2 / (2 * C_b)
                + D**2 / (2 * cd) - volt * D)

    def slope(y):
        P, D = y
        return np.array([t_f * alpha * (P**3 - P) - (D - P) / C_b,
                         (D - P) / C_b + D / cd - volt])
    return minimize(energy, start, jac=slope, method="BFGS",
                    options={"gtol": 1e-11}).x


dv = 1e-3
C_direct = (uniform_minimum(dv, t_d, [0.01, 0.01])[1]
            - uniform_minimum(-dv, t_d, [-0.01, -0.01])[1]) / (2 * dv)
assert N0 > alpha and C_f < 0 and C_series > C_d
assert abs(C_direct / C_series - 1) < 1e-3   # cubic term at finite dv
assert abs(uniform_minimum(0, 0.97 * t_star, [0.05, 0.03])[0]) > 0.1
assert abs(uniform_minimum(0, 1.03 * t_star, [0.05, 0.03])[0]) < 1e-3

# ---------------- kernel and thresholds -------------------------------------
for k in (0.0, 0.1, 0.7, 2.0):
    for ex in (20.0, 35.0):
        direct = poisson(k, nz=200, ex=ex)[0].sum() / 200
        assert abs(direct / kernel(k, ex) - 1) < 2e-3   # mesh error
assert abs(soft(0, gamma) / N0 - 1) < 1e-6   # uniform mode softest at k=0

gamma_c = t_f * N0**2 * (eps_x * t_f + eps_d * t_d) / 3
curve = (soft(0.01, gamma) - soft(0, gamma)) / 0.01**2
assert abs(curve - (gamma - gamma_c)) < 0.01 * gamma_c
k_scan = np.linspace(0.02, 2, 60)
assert min(soft(k, 1.1 * gamma_c) for k in k_scan) > N0
assert min(soft(k, 0.9 * gamma_c) for k in k_scan) < N0

k_flat, A_c = lowest(lambda k: gamma * k**2 + kernel(k))
k_full, lam_c = lowest(lambda k: soft(k, gamma))
assert lam_c <= A_c * 1.002 and A_c < alpha < N0
gamma_safe = brentq(lambda s: lowest(lambda k: soft(k, s))[1] - alpha,
                    gamma, gamma_c, rtol=1e-5)
k_edge = brentq(lambda k: soft(k, gamma) - alpha, k_full, 6.0)

# ---------------- nonlinear stripes -----------------------------------------
index = np.arange(NX)
angle = np.pi * np.outer(index, index + 0.5) / NX
norm = np.where(index == 0, np.sqrt(1 / NX), np.sqrt(2 / NX))[:, None]
modes = norm * np.cos(angle)         # orthonormal even harmonics


def assemble(blocks):
    return sum(np.kron(np.outer(v, v), q) for v, q in zip(modes, blocks))


def relax(H0, al, P, drive=0.0, steps=80, newton=8):
    """Descend the energy, then polish the stationary point by Newton."""
    eye = np.eye(len(P))
    factor = cho_factor(H0 + 2 * al * eye)
    for _ in range(steps):
        P = cho_solve(factor, 3 * al * P - al * P**3 + drive)
    for _ in range(newton):
        residual = H0 @ P - al * P + al * P**3 - drive
        P = P - np.linalg.solve(H0 + np.diag(al * (3 * P**2 - 1)), residual)
    density = np.mean(P * (H0 @ P) / 2 + al * (-P**2 / 2 + P**4 / 4))
    return P, density


def response(H0, al, P):
    """d(mean P)/d(drive) from the linearized equilibrium equation."""
    H = H0 + np.diag(al * (3 * P**2 - 1))
    return np.mean(np.linalg.solve(H, np.ones(len(P))))


# close to onset, depth-uniform model: amplitude, energy, mean response
excess = 0.005 * A_c
al_on = A_c + excess
H_on = assemble([np.array([[gamma * (n * k_flat)**2 + kernel(n * k_flat)]])
                 for n in index])
amp_on = np.sqrt(4 * excess / (3 * al_on))
P_on, u_on = relax(H_on, al_on, amp_on * np.cos(angle[1]))
amp_found = 2 * np.mean(P_on * np.cos(angle[1]))
slope_on = 1 / response(H_on, al_on, P_on) - N0
assert abs(amp_found / amp_on - 1) < 0.03
assert abs(u_on / (-excess**2 / (6 * al_on)) - 1) < 0.03
assert abs((slope_on + A_c) / excess - 1) < 0.05  # next order in excess

# worked example: full depth dependence, period chosen by lowest energy
amp = np.sqrt(4 * (alpha - A_c) / (3 * alpha))
u_one = -(alpha - A_c)**2 / (6 * alpha)
seed = np.repeat(amp * np.cos(angle[1]), NZ)


def stripes(k):
    H0 = assemble([stiffness(n * k, gamma) for n in index])
    return (H0,) + relax(H0, alpha, seed)


best = minimize_scalar(lambda k: stripes(k)[2], method="bounded",
                       bounds=(0.4 * k_full, 1.5 * k_full),
                       options={"xatol": 2e-3, "maxiter": 14})
k_dom = best.x
H_dom, P_dom, u_dom = stripes(k_dom)
assert np.ptp(P_dom) > 0.5 and u_dom < u_one < 0
assert np.linalg.eigvalsh(H_dom + np.diag(alpha * (3 * P_dom**2 - 1)))[0] > 0
chi = response(H_dom, alpha, P_dom)
small = 1e-4
P_push, _ = relax(H_dom, alpha, P_dom, drive=small)
assert abs(np.mean(P_push) / (small * chi) - 1) < 0.02
share = C_d / (C_b + C_d)
C_dom = share * (C_b + share * chi / t_f)
slope_dom = 1 / chi - N0
eps_dom = eps_z + 1 / slope_dom

# bias range in which the uniform state is linearly unstable
P_lim = np.sqrt((alpha - lam_c) / (3 * alpha))
H_bias = assemble([stiffness(n * k_full, gamma) for n in index])
ripple = np.repeat(np.cos(angle[1]), NZ)
for factor, unstable in ((0.9, True), (1.1, False)):
    P0 = factor * P_lim
    push = (N0 - alpha) * P0 + alpha * P0**3
    end, _ = relax(H_bias, alpha, P0 + 1e-3 * ripple, push, 400, 0)
    assert (np.std(end) > 0.05) == unstable
V_lim = ((N0 - alpha) * P_lim + alpha * P_lim**3) * t_f / share

# ---------------- neglected effects -----------------------------------------
coef = modes @ P_dom.reshape(NX, NZ)
phi_face, Ez_n = np.zeros(NX), np.zeros(NX)
for n in index:
    _, phi, hd = poisson(n * k_dom)
    node = phi @ coef[n]
    phi_face[n] = node[NZ - 1]
    Ez_n[n] = -(node[NZ] - node[NZ - 1]) / hd
Ez = modes.T @ Ez_n
Ex = (norm * np.sin(angle)).T @ (index * k_dom * phi_face)
E_peak = np.max(np.hypot(Ez, Ex)) * field_unit
V_face = np.max(np.abs(modes.T @ phi_face)) * field_unit * 1e-9
barrier, mass, E_break = 2.5, 0.3, 8.0     # eV, electron masses, MV/cm: rough
low = barrier - V_face
assert low > 0
decay = np.sqrt(2 * mass * sc.m_e * low * sc.e) / sc.hbar
transmission = np.exp(-2 * decay * t_d * 1e-9)
supply = sc.e * sc.m_e * (sc.e * V_face)**2 / (4 * np.pi**2 * sc.hbar**3)
leak_time = P_s / (supply * transmission)
T_use, T_hot, T_zero = 300.0, 400.0, 700.0  # K, T_zero rough
alpha_hot = alpha * (T_zero - T_hot) / (T_zero - T_use)
to_eV = P_s**2 / sc.epsilon_0 / sc.e * 1e-27   # eV/nm^3
column = (np.pi / k_dom)**2 * t_f
cap = sc.epsilon_0 * 1e9 * 100                # uF/cm^2 per (1/nm)

# ---------------- output ----------------------------------------------------
show("Film thickness", t_f, "nm")
show("Dielectric thickness", t_d, "nm")
show("Film background permittivity, normal", eps_z)
show("Film background permittivity, in plane", eps_x)
show("Dielectric permittivity", eps_d)
show("Spontaneous polarization", P_s * 100, "uC/cm2")
show("Intrinsic coercive field", E_c * 1e-8, "MV/cm")
show("Gradient length sqrt(g/|a|)", wall_length, "nm")
show("eps0*|a|", alpha)
show("eps0*N(0), uniform threshold", N0)
show("Critical dielectric thickness", t_star, "nm")
show("Dielectric capacitance", C_d * cap, "uF/cm2")
show("Film capacitance, uniform state", C_f * cap, "uF/cm2")
show("Stack capacitance, uniform state", C_series * cap, "uF/cm2")
show("Same, from direct minimization", C_direct * cap, "uF/cm2")
show("Stack/dielectric capacitance, uniform", C_series / C_d)
show("eps0*g", gamma, "nm2")
show("eps0*g_c", gamma_c, "nm2")
show("Domain threshold eps0*|a|, depth-uniform", A_c)
show("Domain threshold eps0*|a|, depth-resolved", lam_c)
show("Period of softest stripe, depth-uniform", 2 * np.pi / k_flat, "nm")
show("Period of softest stripe, depth-resolved", 2 * np.pi / k_full, "nm")
show("Gradient length needed for stability", np.sqrt(gamma_safe / alpha), "nm")
show("Largest safe lateral width, mirror walls", np.pi / k_edge, "nm")
show("Unstable uniform polarization up to", P_lim * P_s * 100, "uC/cm2")
show("Bias at that polarization", V_lim * field_unit * 1e-9, "V")
show("One-harmonic amplitude", amp * P_s * 100, "uC/cm2")
show("One-harmonic energy density", u_one * to_eV, "eV/nm3")
show("Relaxed domain energy density", u_dom * to_eV, "eV/nm3")
show("Relaxed domain period", 2 * np.pi / k_dom, "nm")
show("Largest local polarization", np.max(np.abs(P_dom)) * P_s * 100, "uC/cm2")
show("Near onset: eps0*dE/dP, computed", slope_on, digits=5)
show("Near onset: eps0*dE/dP, formula", al_on - 2 * A_c, digits=5)
show("Relaxed domains: eps0*dE/dP", slope_dom)
show("Relaxed domains: one-harmonic formula", alpha - 2 * A_c)
show("Relaxed domains: film permittivity", eps_dom)
show("Stack/dielectric capacitance, domains", C_dom / C_d)
show("Peak dielectric field, domains", E_peak * 1e-8, "MV/cm")
show("Rough breakdown field (input)", E_break, "MV/cm")
show("Peak interface potential", V_face, "V")
show("Tunnel barrier (rough input)", barrier, "eV")
show("Tunnel mass (rough input)", mass, "electron masses")
show("Tunnel transmission, lowered barrier", transmission, digits=2)
show("Direct-tunnelling screening time, lower bound", leak_time, "s", 2)
show("Charge of 1e13 traps per cm2", 1e13 * sc.e * 1e6, "uC/cm2", 3)
show("Energy gain per square domain column", -u_dom * to_eV * column, "eV", 3)
show("Thermal energy at 300 K", sc.k * T_use / sc.e, "eV", 3)
show("Temperature where a vanishes (rough input)", T_zero, "K")
show("eps0*|a| at 400 K, linear law", alpha_hot)
for ex in (10.0, 40.0):
    show(f"Domain threshold, in-plane permittivity {ex:.0f}",
         lowest(lambda k: soft(k, gamma, ex))[1])
print("tests ok")
```

Printed output:

```
Film thickness: 10 nm
Dielectric thickness: 4 nm
Film background permittivity, normal: 20
Film background permittivity, in plane: 20
Dielectric permittivity: 9
Spontaneous polarization: 20 uC/cm2
Intrinsic coercive field: 1.5 MV/cm
Gradient length sqrt(g/|a|): 0.5 nm
eps0*|a|: 0.01725
eps0*N(0), uniform threshold: 0.02353
Critical dielectric thickness: 2.371 nm
Dielectric capacitance: 1.992 uF/cm2
Film capacitance, uniform state: -3.361 uF/cm2
Stack capacitance, uniform state: 4.891 uF/cm2
Same, from direct minimization: 4.891 uF/cm2
Stack/dielectric capacitance, uniform: 2.455
eps0*g: 0.004313 nm2
eps0*g_c: 0.4355 nm2
Domain threshold eps0*|a|, depth-uniform: 0.007013
Domain threshold eps0*|a|, depth-resolved: 0.00431
Period of softest stripe, depth-uniform: 8.564 nm
Period of softest stripe, depth-resolved: 9.244 nm
Gradient length needed for stability: 2.418 nm
Largest safe lateral width, mirror walls: 1.589 nm
Unstable uniform polarization up to: 10 uC/cm2
Bias at that polarization: 2.26 V
One-harmonic amplitude: 17.79 uC/cm2
One-harmonic energy density: -0.02856 eV/nm3
Relaxed domain energy density: -0.04238 eV/nm3
Relaxed domain period: 9.94 nm
Largest local polarization: 19.36 uC/cm2
Near onset: eps0*dE/dP, computed: -0.0069789
Near onset: eps0*dE/dP, formula: -0.0069784
Relaxed domains: eps0*dE/dP: -0.006317
Relaxed domains: one-harmonic formula: 0.003226
Relaxed domains: film permittivity: -138.3
Stack/dielectric capacitance, domains: 1.194
Peak dielectric field, domains: 5.621 MV/cm
Rough breakdown field (input): 8 MV/cm
Peak interface potential: 0.7771 V
Tunnel barrier (rough input): 2.5 eV
Tunnel mass (rough input): 0.3 electron masses
Tunnel transmission, lowered barrier: 1.6e-13
Direct-tunnelling screening time, lower bound: 0.026 s
Charge of 1e13 traps per cm2: 1.6 uC/cm2
Energy gain per square domain column: 10.5 eV
Thermal energy at 300 K: 0.0259 eV
Temperature where a vanishes (rough input): 700 K
eps0*|a| at 400 K, linear law: 0.01294
Domain threshold, in-plane permittivity 10: 0.005749
Domain threshold, in-plane permittivity 40: 0.003176
tests ok
```
